# When Isotropic Growth First Forms a Corner in a Sinusoidal Valley

Suppose that a conformal film is drawn by moving every point of a rough surface outward by the film thickness along its own normal. For a thin film this gives a sensible surface. For a thick film the normals from the two sides of a valley cross, and the drawn curve folds over itself and runs through material that has already been deposited. Depths, slopes and areas computed from it are then wrong. A criterion is needed for the thickness at which the construction fails, together with a rule for what replaces it. For a sinusoidal surface the thickness has a closed form, and the surface that follows is fixed by one equation in one unknown.

## Growth as a union of balls

Consider long parallel grooves with the profile

\[
h(u)=-A\cos(ku),\qquad k=\frac{2\pi}{\lambda},\qquad a=Ak. \tag{1}
\]

The solid lies below \(h\). The point \(u=0\) is a valley and \(u=\lambda/2\) is a crest. The amplitude \(A\) is half the peak-to-valley depth, and \(a\) is the largest slope, since \(h'(u)=a\sin(ku)\).

Growth is isotropic: the front advances at the same rate in every direction and at every place. After a thickness \(d\) has been grown, the solid contains every point within a distance \(d\) of the old solid. It is therefore the union of all balls of radius \(d\) centred on the old solid. Balls centred below the surface reach less high than those centred on it at the same \(u\), so the new height is

\[
H(x,d)=\max_{|x-u|\le d}F(u),\qquad F(u)=h(u)+\sqrt{d^2-(x-u)^2}. \tag{2}
\]

A ball of radius \(d_2\) around each point of a ball of radius \(d_1\) fills a ball of radius \(d_1+d_2\). Many thin deposition cycles thus give the same surface as one thick step, and only the total \(d\) matters. Equation (2) remains meaningful when normals cross, because the maximum discards whatever is buried.

## The normal construction

The maximum in (2) is found from

\[
F'(u)=h'(u)+\frac{x-u}{\sqrt{d^2-(x-u)^2}}. \tag{3}
\]

This tends to \(+\infty\) at the lower end \(u=x-d\) and to \(-\infty\) at the upper end \(u=x+d\). The maximum is therefore in the interior, where \(F'=0\). Write \(\xi=x-u\). Then \(\xi=-h'\sqrt{d^2-\xi^2}\), and squaring gives \(\xi^2(1+h'^2)=h'^2d^2\). The sign of \(\xi\) is opposite to that of \(h'\), so with \(N=\sqrt{1+h'^2}\)

\[
x=u-\frac{d\,h'}{N},\qquad y=h+\frac{d}{N}. \tag{4}
\]

This is a displacement \(d\) along the outward unit normal \((-h',1)/N\). The point \(u\) will be called the foot of the surface point \((x,y)\). Every point of the grown surface has a foot obeying (4), but not every point given by (4) need lie on the surface.

To see when it does, differentiate (4). Since \(N'=h'h''/N\),

\[
\frac{d}{du}\frac{h'}{N}=\frac{h''}{N}-\frac{h'^2h''}{N^3}=\frac{h''}{N^3}\equiv\kappa,
\qquad
\frac{d}{du}\frac1N=-\frac{h'h''}{N^3}=-h'\kappa .
\]

Here \(\kappa\) is the curvature of the original profile, positive where the surface is hollow. Hence

\[
\frac{dx}{du}=1-d\kappa,\qquad \frac{dy}{du}=h'(1-d\kappa). \tag{5}
\]

Where \(1-d\kappa\ne0\), division gives \(dy/dx=h'(u)\): the slope is carried unchanged along the normal. Differentiating the slope once more gives \(d^2y/dx^2=h''/(1-d\kappa)\), and division by \(N^3\) turns this into the curvature of the new surface,

\[
\kappa_d=\frac{\kappa}{1-d\kappa},\qquad \frac1{\kappa_d}=\frac1\kappa-d. \tag{6}
\]

A hollow of radius \(1/\kappa\) loses radius at the rate at which the film thickens. On a crest \(\kappa<0\), and the radius grows by the same amount.

## The onset thickness

For the profile (1), \(h''=Ak^2\cos(ku)\le Ak^2\), while \(N^3\ge1\). Therefore \(\kappa\le Ak^2\). Equality needs \(\cos(ku)=1\), which holds at the valleys, where also \(h'=0\) and \(N=1\). The valley is thus the most sharply hollow place for any amplitude, however steep the walls. Define

\[
\boxed{\,d_c=\frac1{Ak^2}=\frac{\lambda^2}{4\pi^2A}\,} \tag{7}
\]

If \(d<d_c\), then \(1-d\kappa>0\) for all \(u\), and \(x\) increases strictly with \(u\). It also advances by \(\lambda\) when \(u\) does, so each \(x\) has one foot and no more. Since the maximum in (2) must be at a foot, it is at that one. The grown surface is a smooth graph, and no two distant parts of the walls have collided. By (6) the valley radius is

\[
R_{\rm valley}=d_c-d, \tag{8}
\]

which vanishes at \(d_c\). This is the first singularity.

Two conventions affect the numerical factor. In terms of the full depth \(D=2A\), the result reads \(d_c=\lambda^2/(2\pi^2D)\). The thickness is measured along the normal, which is vertical at crests and valleys but not on the flanks.

The argument did not use the cosine until the largest curvature was needed. For any smooth periodic profile with hollow parts, the first singularity comes at \(d=1/\kappa_{\max}\), by the same monotonic map.

## The shape at onset

The word "cusp" suggests a sharp point, but at \(d=d_c\) the slope is still continuous. Let \(\varphi=ku\). Since \(kd_c=1/a\), the first of equations (4) becomes

\[
kx=\varphi-\frac{\sin\varphi}{\sqrt{1+a^2\sin^2\varphi}}.
\]

For small \(\varphi\), \(\sin\varphi\simeq\varphi-\varphi^3/6\) and the inverse root is \(1-a^2\varphi^2/2\). The linear terms cancel, leaving

\[
kx\simeq\varphi^3\left(\frac16+\frac{a^2}{2}\right)=\frac{1+3a^2}{6}\,\varphi^3. \tag{9}
\]

The slope is \(dH/dx=a\sin\varphi\simeq a\varphi\). Solving (9) for \(\varphi\) and integrating from the axis, with \(a/k=A\), gives

\[
H(x,d_c)-H(0,d_c)\simeq\frac{3A}{4}\left(\frac{6}{1+3a^2}\right)^{1/3}|kx|^{4/3}. \tag{10}
\]

The slope vanishes as \(|x|^{1/3}\), while the second derivative diverges as \(|x|^{-2/3}\). A true corner, with a jump in slope, exists only for \(d>d_c\).

## The corner after onset

Beyond \(d_c\) the normals from \(+\varphi\) and \(-\varphi\) can meet on the valley axis. Setting \(x=0\) in (4) gives \(\varphi=kd\,a\sin\varphi/\sqrt{1+a^2\sin^2\varphi}\), or

\[
kd=\varphi\sqrt{1+\frac1{a^2\sin^2\varphi}},\qquad
(kd)^2=\varphi^2+\frac1{a^2}\left(\frac{\varphi}{\sin\varphi}\right)^2. \tag{11}
\]

The derivative of \(\varphi/\sin\varphi\) has the sign of \(\sin\varphi-\varphi\cos\varphi\). That expression is zero at \(\varphi=0\) and has derivative \(\varphi\sin\varphi>0\) on \((0,\pi)\), so it is positive there. The right side of (11) thus rises steadily from \(1/a^2\) to infinity, and each \(d>d_c\) has exactly one solution \(\varphi_c\) in \((0,\pi)\).

It remains to show that this pair of feet gives the maximum. The profile is symmetric about each valley and each crest. For \(x\) between \(0\) and \(\lambda/2\), any \(u\) outside this interval can be reflected into it without changing \(h\) and without increasing \(|x-u|\). A highest ball can therefore be found with its centre in \(0\le u\le\lambda/2\). On the axis, \(u=0\) is a candidate, but there

\[
F''(0)=Ak^2-\frac1d=\frac1{d_c}-\frac1d>0,
\]

so it is a minimum. The crest is not a candidate, because its normal is vertical and does not reach the axis. The foot \(\varphi_c\) remains, with its mirror image.

Away from the axis, let \(D(\varphi)\) be the thickness that (11) assigns to \(\varphi\). Then (4) can be written \(x=u[1-d/D(\varphi)]\). This is negative for \(0<\varphi<\varphi_c\), so those feet are buried. From \(\varphi_c\) to \(\pi\) it increases steadily from \(0\) to \(\lambda/2\), and the surface is smooth there. Each period has one corner, at the valley axis, with slopes

\[
\pm s,\qquad s=a\sin\varphi_c. \tag{12}
\]

Just after onset, put \(d=(1+\varepsilon)d_c\) with \(\varepsilon\ll1\). Then \((kd)^2\simeq(1+2\varepsilon)/a^2\), and \((\varphi/\sin\varphi)^2\simeq1+\varphi^2/3\). Equation (11) becomes \(2\varepsilon=a^2\varphi_c^2+\varphi_c^2/3\), so

\[
\varphi_c\simeq\sqrt{\frac{6\varepsilon}{1+3a^2}},\qquad
s\simeq a\sqrt{\frac{6\varepsilon}{1+3a^2}}. \tag{13}
\]

The corner starts from zero slope but sharpens quickly, as a square root.

Its slope does not increase for ever. It reaches its largest value \(a\) when \(\varphi_c=\pi/2\), that is, when the steepest part of each wall arrives at the axis. By (11) this happens at

\[
\frac d{d_c}=\frac\pi2\sqrt{1+a^2}. \tag{14}
\]

Later the steep parts are buried and gentler parts near the crests meet, so the corner opens again.

For very steep grooves, \(a\gg1\), the onset thickness \(d_c=\lambda/(2\pi a)\) is a small fraction of the wavelength. Wherever \(a\sin\varphi\gg1\), (11) reduces to \(kd\simeq\varphi\), or \(d\simeq u\). The two films then meet when each has filled its half of the local width, and the corner has nearly vertical sides. This is the closing of a trench from its walls.

## What happens to the depth

No ball rises above \(A+d\), and the ball on the crest reaches that height. Up to onset the valley is at \(-A+d\). The slope between valley and crest is positive, so these are the lowest and highest points, and the depth is

\[
\Delta=2A\qquad(d\le d_c). \tag{15}
\]

The film does not reduce the depth at all before the singularity, although it changes the shape. After onset the valley height follows from (4) at \(\varphi_c\):

\[
\Delta=A(1+\cos\varphi_c)+d\left(1-\frac1{\sqrt{1+s^2}}\right). \tag{16}
\]

The rate of loss has a simple meaning. At a maximum of \(F\) the motion of the foot does not contribute to first order, so on the axis

\[
\frac{\partial H}{\partial d}=\frac{d}{\sqrt{d^2-u^2}}=\sqrt{1+s^2}.
\]

The last step uses \(\sqrt{d^2-u^2}=d/N\) from (4). The crest rises at rate 1, so the corner catches up with it. Near onset the difference is \(s^2/2\simeq3a^2\varepsilon/(1+3a^2)\). Integrating over \(d\), with \(\mathrm{d}d=d_c\,\mathrm{d}\varepsilon\), gives

\[
2A-\Delta\simeq\frac{3a^2}{2(1+3a^2)}\,d_c\,\varepsilon^2. \tag{17}
\]

Depth is therefore a poor indicator of the onset: its loss begins quadratically, whereas the corner slope begins as a square root.

For a thick film, let \(\varphi_c=\pi-\psi\) with \(\psi\) and \(a\psi\) small. The meeting condition becomes \(\pi-\psi\simeq kda\psi=(d/d_c)\psi\), so \(\psi\simeq\pi d_c/(d+d_c)\). Expanding (16) to second order and using \(a^2=A/d_c\),

\[
\Delta\simeq\frac{A\psi^2}{2}+\frac{da^2\psi^2}{2}
=\frac{A\psi^2}{2}\,\frac{d+d_c}{d_c}
=\frac{\lambda^2}{8(d+d_c)}. \tag{18}
\]

The last form uses \(Ad_c=\lambda^2/4\pi^2\). It requires \(d\gg d_c\) and, since \(a\psi\simeq\lambda/[2(d+d_c)]\), also \(d+d_c\gg\lambda/2\). The surviving surface is a row of shallow caps of radius \(d+d_c\), and the original amplitude enters only through \(d_c\).

## A film on grooves of 60 nm wavelength

Take \(\lambda=60\) nm and \(A=5\) nm, so that the depth is 10 nm. Then \(k=0.10472\ \mathrm{nm}^{-1}\), \(a=0.5236\), and

\[
Ak^2=5\times(0.10472)^2=0.0548\ \mathrm{nm}^{-1},\qquad
d_c=\frac1{0.0548}=18.2\ \mathrm{nm}.
\]

This is 182 angstrom. At a growth of 0.1 nm per cycle it takes about 180 cycles.

The onset was also found directly from (2), as the smallest \(d\) at which another ball overtops the one centred at the valley. For amplitudes of 1, 5 and 30 nm at the same wavelength, the largest difference from (7), relative to (7), was \(7.8\times10^{-6}\). At \(0.8d_c\) the same maximization gives a valley radius of 3.65 nm, in agreement with (8). At onset, the heights at \(10^{-4}\) and \(8\times10^{-4}\) nm from the axis give an exponent of 1.3333, as (10) requires. These distances test the mathematics and have no atomic meaning.

With the grooves held fixed, the surface develops as follows.

| \(d/d_c\) | \(d\) (nm) | depth (nm) | corner slope |
|---|---|---|---|
| 1.0 | 18.2 | 10.00 | 0 |
| 1.1 | 20.1 | 9.96 | 0.286 |
| 1.5 | 27.4 | 9.32 | 0.503 |
| 2.0 | 36.5 | 8.16 | 0.515 |
| 5.0 | 91.2 | 4.16 | 0.280 |
| 20 | 365 | 1.18 | 0.079 |

At 10% beyond onset the depth has fallen by only 0.04 nm, as (17) predicts, but the walls already meet at an angle of 148°. The leading law (13) gives a slope of 0.300 there, 5% above the full value. The slopes at 1.5 and 2.0 are nearly equal because they lie on either side of the maximum, which (14) places at \(1.77d_c\). At \(20d_c\), (18) gives 1.175 nm against the computed 1.177 nm.

## The real film

The growth rate and the temperature of 473 K are rough typical values for alumina made by atomic layer deposition. The grooves are chosen round values. A real rough surface does not have a single wavelength. Add a ripple \(-B\cos(qu)\) with a valley at \(u=0\). The second derivatives of both terms are largest there and the slope is zero, so the largest curvature is \(Ak^2+Bq^2\), and

\[
d_{\rm first}=\frac1{Ak^2+Bq^2}. \tag{19}
\]

For a ripple of wavelength 10 nm and amplitude 0.1 nm, the first singularity moves from 18.2 to 10.6 nm. An amplitude of \(5\times(10/60)^2=0.14\) nm halves the onset when the two valleys coincide, as assumed here. This is the strongest case; a shifted ripple lowers the onset less. Curvature weights each component by the inverse square of its wavelength, so a roughness amplitude alone does not fix the onset. Equation (7) gives the first singularity of a measured surface only if its shorter wavelengths contribute little curvature. The depth is far less sensitive: by (2), a ripple of amplitude \(B\) shifts \(H\) by at most \(B\) at every \(x\) and \(d\), so the depths in the table change by at most \(2B\).

Random deposition can supply roughness on this scale. If units of volume \(\Omega\) arrive independently on a patch of width \(w\), their number has mean \(dw^2/\Omega\) and an equal variance. The thickness then has the standard deviation \(\sqrt{d\Omega}/w\). With a rough film density of 3.0 g/cm³, \(\Omega=0.056\ \mathrm{nm}^3\) per Al₂O₃ unit. For \(w=5\) nm and \(d=d_c\) this gives 0.20 nm, comparable in size with the ripple that halves the onset. The random part builds up during growth, however, whereas that ripple is present from the start. The comparison also depends on the chosen \(w\). The height fluctuation varies as \(1/w\) and the curvature between neighbouring patches as \(1/w^3\), so smaller patches dominate, while the part that is coherent along a long groove averages down. The estimate leaves out surface saturation and relaxation, which limit the short wavelengths, so it is a scale and not a prediction for a saturated process.

The model also assumes uniform growth, which saturating doses can approach if the film nucleates evenly. Suppose instead that the doses do not saturate and that every molecule sticks where it first lands. For gas arriving with the cosine law, the horizontal components \((s_x,s_y)\) of the unit direction vector are uniformly distributed over a unit disk. If the walls hide directions below a slope \(m\), the bare valley receives those with \((1+m^2)s_x^2+s_y^2<1\). This ellipse covers a share \(1/\sqrt{1+m^2}\) of the disk. Here \(m\) is the largest value of \([h(u)-h(0)]/u\), and the share is 0.935. If it stayed fixed, the valley would lag by \(0.065\times18.2=1.2\) nm by the nominal onset. The depth would then increase during growth, contrary to (15). A deeper groove hides more directions, so the share falls as the film grows and 1.2 nm understates the lag.

Two further limits concern molecular size and surface energy. By (8), the valley radius reaches a rough molecular size of 0.3 nm at \(d=17.9\) nm. So small a radius holds only over a width much less than a molecule, so the continuum shape of the valley bottom loses its literal meaning somewhat before this thickness. The initial valley curvature also lowers the energy of an added Al₂O₃ unit, relative to a flat surface, by \(\gamma\Omega Ak^2=0.019\) eV for a rough surface energy \(\gamma=1\) J/m², compared with a thermal energy of 0.041 eV. That would matter if units could detach and reattach during growth. The model takes deposition as irreversible, so this energy does not enter its growth rate. The full set of values is in the numerical output below.

## Table of computed values

```
INPUTS
wavelength = 60.0 nm
amplitude (half depth) = 5.0 nm
growth per cycle (rough) = 0.10 nm
temperature = 473 K
ONSET
wavenumber k = 0.10472 1/nm
largest slope a = 0.5236 (no unit)
valley curvature = 0.05483 1/nm
onset thickness, formula = 18.238 nm
onset thickness, balls = 18.238 nm
onset thickness converted = 182.4 angstrom
cycles to onset = 182
largest relative onset error, 3 grooves = 7.8e-06
valley radius at 0.8 d_c, balls = 3.648 nm
valley radius at 0.8 d_c, formula = 3.648 nm
exponent of profile at onset, balls = 1.3333
GROWTH TABLE: d/d_c, d (nm), depth (nm), corner slope, angle (deg)
  0.5     9.12   10.000  0.0000   180.0
  1.0    18.24   10.000  0.0000   180.0
  1.1    20.06    9.962  0.2856   148.1
  1.5    27.36    9.316  0.5026   126.6
  2.0    36.48    8.162  0.5153   125.5
  5.0    91.19    4.159  0.2802   148.7
 20.0   364.76    1.177  0.0785   171.0
thick-film depth law at 20 d_c = 1.175 nm
six thin steps vs one, largest difference = 9.4e-05 nm
NEGLECTED EFFECTS
ripple wavelength = 10.0 nm
ripple amplitude = 0.10 nm
first corner with ripple = 10.60 nm
ripple amplitude that halves onset = 0.139 nm
open share of flux at bare valley = 0.9350
valley lag by onset if unsaturated = 1.19 nm
film density (rough) = 3.0 g/cm3
volume per Al2O3 unit = 0.0564 nm3
patch width for random arrival = 5.0 nm
random-arrival rms thickness = 0.203 nm
molecular size (rough) = 0.3 nm
valley radius reaches it at d = 17.94 nm
surface energy (rough) = 1.0 J/m2
capillary energy per Al2O3 unit = 0.0193 eV
thermal energy = 0.0408 eV
```
